# Arctangent Current-Voltage Law of an End-Cooled Metallic Filament: a numerical check

```python
"""
Result under test: a conductor with contacts at T0, insulated sides,
Wiedemann-Franz heat conduction kappa = L*T/rho and rho = rho0*T/T0 carries
    I = (2 sqrt(L) T0 / R0) * arctan( V / (2 sqrt(L) T0) ),
which tends to pi*sqrt(L)*T0/R0 at large V.
L: Lorenz number, R0: resistance with the whole conductor at T0.
Scaled variables: theta = T/T0, v = V/(sqrt(L) T0), i = I*R0/(sqrt(L) T0),
s = position/length, time in units of length^2 * heat capacity / kappa.
In these variables the law reads i = 2*arctan(v/2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.linalg import solve_banded
from scipy.special import kv, ellipk
import scipy.sparse as sp
from scipy.sparse.linalg import splu


def law(v):
    return 2 * np.arctan(v / 2)


def steady(v, resid=0.0, lattice=0.0, side=0.0, n=400):
    """Finite-volume steady state at fixed voltage.
    resid: temperature-independent share of rho0; lattice: extra constant
    heat conductivity; side: side-loss coefficient (both scaled)."""
    h = 1.0 / n
    theta = np.ones(n + 1)
    for _ in range(400):
        mid = (theta[1:] + theta[:-1]) / 2
        r = resid + (1 - resid) * mid
        i = v / (h * r.sum())
        k = mid / r + lattice
        band = np.zeros((3, n - 1))
        band[1] = (k[:-1] + k[1:]) / h + side * h
        band[0, 1:] = -k[1:-1] / h
        band[2, :-1] = -k[1:-1] / h
        source = h * i**2 * (r[:-1] + r[1:]) / 2 + side * h
        source[0] += k[0] / h
        source[-1] += k[-1] / h
        new = solve_banded((1, 1), band, source)
        change = np.max(np.abs(new - theta[1:-1]))
        theta[1:-1] = (theta[1:-1] + new) / 2
        if change < 1e-10:
            break
    assert change < 1e-8
    return i, theta


# Uniform filament: heat equation against the arctangent law
currents = []
for v in (0.5, 2.0, 4.0, 20.0):
    i, theta = steady(v)
    currents.append(i)
    assert abs(i / law(v) - 1) < 3e-4        # second-order grid error
    assert abs(theta.max() / np.sqrt(1 + v**2 / 4) - 1) < 3e-4
    s = np.linspace(0, 1, len(theta))
    profile = np.cos(law(v) * (s - 0.5)) / np.cos(law(v) / 2)
    assert np.max(np.abs(theta / profile - 1)) < 1e-3
assert np.all(np.diff(currents) > 0)
slope = (steady(4.05)[0] - steady(3.95)[0]) / 0.1
assert abs(slope * (1 + 4.0**2 / 4) - 1) < 3e-3


# Ohm's law integrated over potential, also with residual resistivity
def current_by_quadrature(v, resid=0.0):
    def integrand(phi):
        temp = np.sqrt(1 + (v / 2 - phi) * (v / 2 + phi))
        return 1 / (resid + (1 - resid) * temp)
    return 2 * quad(integrand, 0, v / 2, limit=500)[0]


i_res, theta_res = steady(4.0, resid=0.3)
assert abs(i_res / current_by_quadrature(4.0, 0.3) - 1) < 3e-4
assert abs(theta_res.max() / np.sqrt(5.0) - 1) < 3e-4
assert abs((np.pi - current_by_quadrature(200.0)) * 200 / 4 - 1) < 1e-3
assert abs(current_by_quadrature(2e4, 0.3) * 0.7 / np.pi - 1) < 5e-3


# Two-dimensional non-uniform conductor: same law with its own R0
def two_dimensional(v, nx=64):
    ny = nx // 2
    ids = np.arange((nx + 1) * ny).reshape(nx + 1, ny)
    a = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel()])
    b = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel()])
    x = np.repeat(np.arange(nx + 1) / nx, ny)
    y = np.tile((np.arange(ny) + 0.5) / nx, nx + 1)
    xm, ym = (x[a] + x[b]) / 2, (y[a] + y[b]) / 2
    w = np.exp(0.8 * np.sin(4 * xm + 0.5) * np.cos(2 * np.pi * ym) - 0.5 * xm)
    m, size = len(a), len(x)
    rows = np.arange(m)
    diff = sp.csr_matrix((np.ones(m), (rows, b)), shape=(m, size))
    diff = diff - sp.csr_matrix((np.ones(m), (rows, a)), shape=(m, size))
    inner = ids[1:-1].ravel()
    first = ids[:-1].size
    entry = np.arange(first)[:ny]            # bonds leaving the left contact

    def potential(g):
        phi = np.zeros(size)
        phi[ids[-1]] = v
        matrix = (diff.T @ sp.diags(g) @ diff).tocsr()
        rhs = -(matrix @ phi)[inner]
        phi[inner] = splu(matrix[inner][:, inner].tocsc()).solve(rhs)
        drop = diff @ phi
        return phi, drop, (g * drop)[entry].sum()

    cold_current = potential(w)[2]
    heat = (diff.T @ sp.diags(w) @ diff).tocsr()
    heat_lu = splu(heat[inner][:, inner].tocsc())
    theta = np.ones(size)
    for _ in range(60):
        g = w / ((theta[a] + theta[b]) / 2)
        phi, drop, current = potential(g)
        power = g * drop**2 / 2
        joule = np.bincount(a, power, size) + np.bincount(b, power, size)
        new = 1 + heat_lu.solve(joule[inner])
        change = np.max(np.abs(new - theta[inner]))
        theta[inner] = (theta[inner] + new) / 2
        if change < 1e-9:
            break
    assert change < 1e-7
    return current * v / cold_current, phi - v / 2, theta


i_2d, phi_2d, theta_2d = two_dimensional(4.0)
assert abs(i_2d / law(4.0) - 1) < 3e-3       # second-order grid error
assert np.max(np.abs((theta_2d**2 + phi_2d**2) / 5.0 - 1)) < 1e-2

# Current drive: settling below the limit, exponential runaway above it
n = 80
lap = (np.diag(-2 * np.ones(n - 1)) + np.diag(np.ones(n - 2), 1)
       + np.diag(np.ones(n - 2), -1)) * n**2


def transient(ratio, times):
    i2 = (ratio * np.pi)**2
    jac = lap + i2 * np.eye(n - 1)
    sol = solve_ivp(lambda t, e: jac @ e + i2, (0, times[-1]),
                    np.zeros(n - 1), method="BDF", jac=jac,
                    t_eval=times, rtol=1e-7, atol=1e-8)
    assert sol.success
    return 1 + sol.y.max(axis=0)


settled = transient(0.9, [6.0, 7.0])[-1]
assert abs(settled * np.cos(0.45 * np.pi) - 1) < 3e-3
runaway = transient(1.1, [4.0, 5.0])
growth = np.log(runaway[1] / runaway[0])
assert abs(growth / (np.pi**2 * (1.1**2 - 1)) - 1) < 1e-2

# Voltage drive: all small disturbances decay at the voltages examined
s = np.arange(1, n) / n
for v in (1.0, 5.0, 50.0):
    i = law(v)
    theta = np.cos(i * (s - 0.5)) / np.cos(i / 2)
    mean = v / i
    jac = lap + i**2 * np.eye(n - 1)
    jac = jac - 2 * i**2 / (mean * n) * np.outer(theta, np.ones(n - 1))
    assert np.linalg.eigvals(jac).real.max() < 0

# Worked example: model parameters, SI inside, practical units in print
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
root_l = np.sqrt(lorenz)
T0, Tc = 300.0, 800.0
length, radius = 40e-9, 10e-9
rho0 = 1e-7
area = np.pi * radius**2
R0 = rho0 * length / area
kappa = lorenz * T0 / rho0
scale = root_l * T0
I_sat = np.pi * scale / R0
Vc = 2 * root_l * np.sqrt(Tc**2 - T0**2)
Ic = 2 * scale / R0 * np.arccos(T0 / Tc)
vc = Vc / scale
i_num, theta_num = steady(vc)
assert abs(i_num * scale / R0 / Ic - 1) < 3e-4
assert abs(theta_num.max() * T0 / Tc - 1) < 3e-4
assert abs(I_sat * R0 * np.sqrt(3) * const.e
           / (np.pi**2 * const.k * T0) - 1) < 1e-12

print(f"Lorenz number: {lorenz:.4e} V^2/K^2")
print(f"root Lorenz number: {root_l*1e6:.2f} uV/K")
print(f"ambient T0: {T0:.0f} K; critical Tc: {Tc:.0f} K")
print(f"length: {length*1e9:.0f} nm; diameter: {2*radius*1e9:.0f} nm")
print(f"cold resistivity: {rho0*1e8:.0f} uohm cm")
print(f"heat conductivity: {kappa:.2f} W/(m K)")
print(f"cold resistance R0: {R0:.3f} ohm")
print(f"voltage scale 2 sqrt(L) T0: {2*scale*1e3:.2f} mV")
print(f"limit I_s*R0: {np.pi*scale*1e3:.2f} mV")
print(f"limiting current I_s: {I_sat*1e3:.3f} mA")
print(f"threshold voltage: {Vc:.4f} V")
print(f"threshold current: {Ic*1e3:.3f} mA")
print(f"threshold current / I_s: {Ic/I_sat:.4f}")
print(f"heat-equation current there: {i_num*scale/R0*1e3:.3f} mA")
print(f"threshold power: {Vc*Ic*1e3:.3f} mW")
print(f"threshold resistance V/I: {Vc/Ic:.2f} ohm")
print(f"threshold current density: {Ic/area*1e-4:.2e} A/cm2")
for volt in (0.05, 0.10, 0.20, 0.40):
    amp = scale / R0 * law(volt / scale)
    peak = np.sqrt(T0**2 + volt**2 / (4 * lorenz))
    print(f"V={volt:.2f} V: I={amp*1e3:.3f} mA, "
          f"V/R0={volt/R0*1e3:.3f} mA, peak={peak:.0f} K")
V90 = 2 * scale * np.tan(0.45 * np.pi)
T90 = T0 / np.cos(0.45 * np.pi)
print(f"90% of I_s: V={V90:.3f} V, peak={T90:.0f} K")
heat_capacity = 4e6
tau = heat_capacity * length**2 / (np.pi**2 * kappa)
print(f"assumed heat capacity: {heat_capacity*1e-6:.1f} J/(cm3 K)")
print(f"one-temperature thermal time: {tau*1e12:.2f} ps")
print(f"one-temperature runaway e-fold time at 1.1 I_s: {tau/(1.1**2-1)*1e12:.2f} ps")

# Neglected effects, using rough assumed material inputs
resid, kappa_lat, kappa_ox = 0.3, 5.0, 2.0
qa = np.pi * radius / length
bessel_ratio = kv(1, qa) / kv(0, qa)
# Side loss of a cosine profile into surrounding oxide, checked numerically
mesh = np.linspace(qa, qa + 14, 300)
radial = solve_bvp(lambda r, f: np.vstack([f[1], f[0] - f[1] / r]),
                   lambda l, r: np.array([l[0] - 1, r[0]]), mesh,
                   np.vstack([np.exp(qa - mesh), -np.exp(qa - mesh)]),
                   tol=1e-6, max_nodes=20000)
assert radial.success
assert abs(-radial.sol(qa)[1] / bessel_ratio - 1) < 1e-4
side_loss = 2 * np.pi * kappa_ox * qa * bessel_ratio
side = side_loss * length**2 / (area * kappa)
lattice = kappa_lat / kappa
print(f"assumed residual share: {resid:.2f}")
print(f"assumed lattice conductivity: {kappa_lat:.1f} W/(m K)")
print(f"assumed oxide conductivity: {kappa_ox:.1f} W/(m K)")
print(f"side loss / end cooling: {side/np.pi**2:.3f}")
print("at the threshold voltage, with neglected effects:")
cases = [("residual resistivity", dict(resid=resid)),
         ("side loss", dict(side=side)),
         ("lattice conduction", dict(lattice=lattice)),
         ("all three", dict(resid=resid, side=side, lattice=lattice))]
for name, options in cases:
    i, theta = steady(vc, **options)
    print(f"{name}: I={i*scale/R0*1e3:.3f} mA, peak={theta.max()*T0:.0f} K")
print(f"I_s with residual share: {I_sat/(1-resid)*1e3:.3f} mA")


# A perfectly conducting disc on a half-space has potential rho*I/(4*radius)
def disc_potential(r_out):
    def integrand(t):
        r = np.sin(t)
        m = min(4 * r * r_out / (r + r_out)**2, 1 - 1e-15)
        return r * 4 * ellipk(m) / (r + r_out) / (4 * np.pi**2)
    split = np.arcsin(r_out)
    return (quad(integrand, 0, split, limit=200)[0]
            + quad(integrand, split, np.pi / 2, limit=200)[0])


for r_out in (0.2, 0.5, 0.8):
    assert abs(disc_potential(r_out) - 0.25) < 1e-5
rho_electrode = 1e-7
R_spread = 2 * rho_electrode / (4 * radius)
R_total = R0 + R_spread
T_end = Tc * np.cos(law(vc) / 2 * R0 / R_total)
print(f"assumed electrode resistivity: {rho_electrode*1e8:.0f} uohm cm")
print(f"spreading resistance, both ends equipotential: {R_spread:.2f} ohm")
print(f"I with spreading, same total V: {Ic*R0/R_total*1e3:.3f} mA")
print(f"I_s with spreading: {I_sat*R0/R_total*1e3:.3f} mA")
print(f"filament end temperature then: {T_end:.0f} K")
rho_path, coupling, seebeck = 5e-16, 3e17, 20e-6
print(f"assumed rho*mean free path: {rho_path:.1e} ohm m2")
print(f"mean free path at T0: {rho_path/rho0*1e9:.1f} nm")
lattice_heat = (side_loss * (Tc - T0) / area
                + kappa_lat * (law(vc) / length)**2 * Tc)
print(f"assumed electron-lattice coupling: {coupling:.1e} W/(m3 K)")
print(f"electron-lattice gap estimate for lattice peak at Tc: {lattice_heat/coupling:.0f} K")
print(f"assumed Seebeck coefficient: {seebeck*1e6:.0f} uV/K")
print(f"thermoelectric ratio S^2/L: {seebeck**2/lorenz:.4f}")
print("no test failed")
```

Printed output:

```
Lorenz number: 2.4430e-08 V^2/K^2
root Lorenz number: 156.30 uV/K
ambient T0: 300 K; critical Tc: 800 K
length: 40 nm; diameter: 20 nm
cold resistivity: 10 uohm cm
heat conductivity: 73.29 W/(m K)
cold resistance R0: 12.732 ohm
voltage scale 2 sqrt(L) T0: 93.78 mV
limit I_s*R0: 147.31 mV
limiting current I_s: 11.570 mA
threshold voltage: 0.2318 V
threshold current: 8.738 mA
threshold current / I_s: 0.7553
heat-equation current there: 8.738 mA
threshold power: 2.026 mW
threshold resistance V/I: 26.53 ohm
threshold current density: 2.78e+09 A/cm2
V=0.05 V: I=3.608 mA, V/R0=3.927 mA, peak=340 K
V=0.10 V: I=6.021 mA, V/R0=7.854 mA, peak=439 K
V=0.20 V: I=8.340 mA, V/R0=15.708 mA, peak=707 K
V=0.40 V: I=9.874 mA, V/R0=31.416 mA, peak=1314 K
90% of I_s: V=0.592 V, peak=1918 K
assumed heat capacity: 4.0 J/(cm3 K)
one-temperature thermal time: 8.85 ps
one-temperature runaway e-fold time at 1.1 I_s: 42.13 ps
assumed residual share: 0.30
assumed lattice conductivity: 5.0 W/(m K)
assumed oxide conductivity: 2.0 W/(m K)
side loss / end cooling: 0.107
at the threshold voltage, with neglected effects:
residual resistivity: I=10.248 mA, peak=800 K
side loss: I=9.052 mA, peak=765 K
lattice conduction: I=8.943 mA, peak=778 K
all three: I=10.691 mA, peak=752 K
I_s with residual share: 16.528 mA
assumed electrode resistivity: 10 uohm cm
spreading resistance, both ends equipotential: 5.00 ohm
I with spreading, same total V: 6.274 mA
I_s with spreading: 8.307 mA
filament end temperature then: 527 K
assumed rho*mean free path: 5.0e-16 ohm m2
mean free path at T0: 5.0 nm
assumed electron-lattice coupling: 3.0e+17 W/(m3 K)
electron-lattice gap estimate for lattice peak at Tc: 127 K
assumed Seebeck coefficient: 20 uV/K
thermoelectric ratio S^2/L: 0.0164
no test failed
```
